\section*{Raman Interference Enhancement and Layer Counting on Oxidised Silicon}

\section{A sheet that does not disturb the light}

Let a Raman-active sheet be so thin and so weakly polarisable that it leaves the light field unchanged. It lies on a wafer whose amplitude reflection coefficient is $r_{\rm ex}$ at the laser wavelength and $r_{\rm em}$ at the Stokes wavelength. At normal incidence the field on the sheet is the incident wave plus the reflected one, $1+r_{\rm ex}$. The induced dipoles radiate equally upwards and downwards, and the downward part returns with the factor $r_{\rm em}$. The outgoing amplitude is therefore multiplied by $1+r_{\rm em}$. Relative to the same sheet in free space, the intensity is enhanced by
\begin{equation}
\Gamma_0=|1+r_{\rm ex}|^2\,|1+r_{\rm em}|^2 .
\label{bare}
\end{equation}
A mirror with $r=-1$ extinguishes the signal; one with $r=+1$ would multiply it by 16.

For 300 nm of oxide on silicon, with the rough optical constants used below, the two factors are 1.324 and 1.701. Their product is 2.25. A full calculation for one graphene layer, relative to the same layer in air, gives 2.21. The closeness hides part of the disturbance: compared with a sheet that leaves the field unchanged, the layer lowers the signal by 6.8\% on the wafer and by 5.0\% in air, and most of this cancels in the ratio. A thicker flake disturbs the field strongly, and both factors then vary with depth.

\section{Model and field equations}

The flake has $N$ layers of spacing $a$, thickness $L=Na$, index $n_1$ and permittivity $\varepsilon_1=n_1^2$. Depth $x$ runs downwards from its surface. All layers are flat and laterally uniform, and the Raman dipole lies in the plane. Fields vary as $e^{-i\omega t}$, so absorption means ${\rm Im}\,n>0$. Source equations are in Gaussian atomic units, with $k=\omega/c$; the field factors are dimensionless.

At normal incidence let $E$ lie along $y$ and $H$ along $z$. With a polarisation $P$ added to the medium, Maxwell's equations $\nabla\times\mathbf E=ik\mathbf H$ and $\nabla\times\mathbf H=-ik(\varepsilon\mathbf E+4\pi\mathbf P)$ become
\begin{equation}
E'=ikH,\qquad H'=ik\varepsilon E+4\pi ikP .
\label{maxwell}
\end{equation}
Without $P$, a downward wave has $H=nE$ and an upward wave has $H=-nE$. The index is thus the admittance $Y$ of the medium.

\subsection*{Excitation factor}

Let $g_j$ be the ratio of upward to downward amplitude at the top of layer $j$. The admittance there is $Y_j(1-g_j)/(1+g_j)$. Continuity of $E$ and $H$ gives the reflection seen from the medium $i$ above:
\begin{align}
R_i&=\frac{Y_i(1+g_j)-Y_j(1-g_j)}{Y_i(1+g_j)+Y_j(1-g_j)}
=\frac{r_{ij}+g_j}{1+r_{ij}g_j},\label{recursion}\\
r_{ij}&=\frac{Y_i-Y_j}{Y_i+Y_j},\qquad g_j=R_je^{2ikn_jd_j}.
\end{align}
The second form follows on division by $Y_i+Y_j$. The recursion starts at the silicon, from which nothing returns, and ends with $R$, the reflection at the flake bottom.

In the flake put $q=kn_1$ and $g=Re^{2iqL}$, and write $F=A(e^{iqx}+ge^{-iqx})$. In air the incident amplitude is $(E+H)/2$. Setting it to one at $x=0$ gives
\begin{equation}
1=\tfrac12A[(1+g)+n_1(1-g)]
=\tfrac12A[(1+n_1)+(1-n_1)g].
\end{equation}
With $t_{01}=2/(1+n_1)$ and $r_{01}=(1-n_1)/(1+n_1)$,
\begin{equation}
F(x)=\frac{t_{01}\,[e^{iqx}+Re^{iq(2L-x)}]}{1+r_{01}Re^{2iqL}} .
\label{F}
\end{equation}
The numerator holds the direct wave and the wave returned from below. The denominator sums the repeated reflections in the flake.

\subsection*{Emission factor}

Now place a dipole sheet $P\delta(x-x_0)$ in the flake. By (\ref{maxwell}), $E$ is continuous there and $H$ jumps by $4\pi ikP$. Let $(E_-,H_-)$ be the source-free solution that is purely outgoing in air, with $E_-(0)=1$ and $H_-(0)=-1$. Let $(E_+,H_+)$ be the solution for a unit incident wave, so that $E_+=F$ in the flake. The combination
\begin{equation}
W=E_-H_+-E_+H_-
\end{equation}
is independent of $x$, because its derivative is $ik(H_-H_++\varepsilon E_-E_+)$ minus the same quantity. If $r$ is the total reflection, then at the surface $E_+=1+r$ and $H_+=1-r$, hence $W=(1-r)+(1+r)=2$.

The radiated field is $c_1E_-$ above the sheet and $c_2E_+$ below it. The matching conditions at $x_0$ are
\begin{equation}
c_1E_-=c_2E_+,\qquad c_2H_+-c_1H_-=4\pi ikP .
\end{equation}
Multiplying the second by $E_-$ and using the first gives $c_2W=4\pi ikPE_-$. Therefore
\begin{equation}
c_1=\frac{c_2E_+}{E_-}=2\pi ikP\,F_{\rm em}(x_0).
\label{emission}
\end{equation}
The emission factor is (\ref{F}) evaluated with the Stokes wavelength and indices. The prefactor is common to all depths and cancels in the ratios below.

Both results were tested by integrating Maxwell's equations directly, with an incident wave and with a radiating sheet. For 30 layers above a 0.5 nm gap, at depth 3.7 nm, the factors agreed to better than $10^{-7}$ at both wavelengths, at normal incidence and for $s$ and $p$ waves at $\sin\theta=0.6$.

\section{From layer amplitudes to intensity}

Layer $n$ contributes the amplitude $A_n=F_{\rm ex}(x_n)F_{\rm em}(x_n)$. Adding intensities needs a reason, since a phonon can extend coherently over all layers. The in-plane phonon of one layer becomes $N$ nearly degenerate partners with real orthonormal displacement patterns $u_{mn}$. If all are collected in one line, with equal occupation and equal Raman strength per layer, then
\begin{align}
\sum_m\Big|\sum_nu_{mn}A_n\Big|^2
&=\sum_{nn'}A_nA_{n'}^*\sum_mu_{mn}u_{mn'}\nonumber\\
&=\sum_n|A_n|^2 ,
\end{align}
because the $u_m$ form a complete set. The in-phase partner alone, $u_n=N^{-1/2}$, gives $|\sum_nA_n|^2/N$, which by the Cauchy--Schwarz inequality is not larger. For the 18-layer example it carries 99.85\% of the total, so resolving the partners would matter little there.

Replacing the layer sum by an integral gives
\begin{equation}
I(N)=S\int_0^L|F_{\rm ex}(x)|^2|F_{\rm em}(x)|^2\,dx ,
\label{intensity}
\end{equation}
with $S$ a constant Raman strength. At $N=18$, midpoint summation over layers differs from the integral by 0.0009\%. The enhancement $\Gamma(N)$ is (\ref{intensity}) divided by its value for the same flake suspended in air.

The two factors are separate, but they must be multiplied before integration: a depth contributes only to the extent that it is both well excited and able to radiate out. The product of separate integrals divided by $L$ is wrong by $-0.02\%$ at $N=18$ and by $-2.8\%$ at $N=100$, relative to (\ref{intensity}).

\subsection*{Closed depth integral}

Each factor has two exponentials, so their product has four:
\begin{equation}
F_{\rm ex}F_{\rm em}=\sum_{\alpha=1}^4c_\alpha e^{i\kappa_\alpha x},\qquad
\kappa_\alpha=\pm q_{\rm ex}\pm q_{\rm em}.
\end{equation}
Here $c_\alpha$ is the product of the corresponding wave amplitudes. Taking the squared modulus and integrating term by term,
\begin{equation}
\frac{I}{S}=L\sum_{\alpha\beta}c_\alpha c_\beta^*\,
\phi\!\left[i(\kappa_\alpha-\kappa_\beta^*)L\right],\quad
\phi(z)=\frac{e^z-1}{z},
\label{closed}
\end{equation}
with $\phi(0)=1$. For 60 layers this agrees with quadrature over directly integrated excitation and emission fields to a relative $3\times10^{-11}$.

\section{Algorithm, cost and stability}

\begin{verbatim}
input: laser wavelength, phonon shift, indices,
       oxide thickness, layer spacing a, Nmax
1/stokes = 1/laser - shift
for line in (laser, stokes):
    R[line] = recursion from silicon to flake bottom
for N = 1 ... Nmax:
    L = N*a
    for line in (laser, stokes):
        q = 2*pi*n1/wavelength
        g = R[line]*exp(2i*q*L)
        A = t01/(1 + r01*g)
        store q, A, A*g
    form four coefficients c and wave numbers kappa
    I[N] = closed sum of sixteen terms
    repeat with air below for the suspended flake
return I[N]/I[1], I[N]/I_suspended[N]
\end{verbatim}

The reflection $R$ does not depend on $N$. With $M$ layers below the flake, a table therefore costs of order $M+N_{\max}$ operations and needs no depth grid.

For small $z$, $e^z-1$ should come from a library function that avoids cancellation. For a very thick flake, $ge^{-iqx}$ is the product of a tiny and a huge number. The largest exponential in (\ref{closed}) grows as $\exp[2({\rm Im}\,q_{\rm ex}+{\rm Im}\,q_{\rm em})L]$. With the constants below the exponent is $0.0588\,L$ for $L$ in nm, and double precision overflows near 12 $\mu$m. Well before that the thick limit of the next section can be used.

Mixing sign conventions turns absorption into gain. Using the laser wavelength for both factors is also costly: it changes $I(1)$ by $-22.5\%$ in the example.

\section{Two limits}

\subsection*{Thin flake}

Let $Y_b$ be the admittance of the oxidised wafer and $E_b$ the field at the flake bottom, where $H_b=Y_bE_b$. Integrating (\ref{maxwell}) upwards to first order in $L$ gives
\begin{equation}
E(0)=E_b(1-ikLY_b),\qquad H(0)=E_b(Y_b-ikL\varepsilon_1).
\end{equation}
The incident amplitude is half their sum. The midplane field is $E_b(1-ikLY_b/2)$. With $F_0=2/(1+Y_b)=1+r$, the field on the bare wafer, their ratio is
\begin{equation}
F_{\rm mid}\simeq F_0\,
\frac{1-ikLY_b/2}{1-ikL(\varepsilon_1+Y_b)F_0/2}.
\label{thin}
\end{equation}
The linear variation about the midplane averages to zero. Hence $I\simeq SL|F_{\rm mid,ex}F_{\rm mid,em}|^2$ has a relative error of order $L^2$. Halving $L$ from 0.2 to 0.1 nm reduced the error by a factor 3.97, as expected.

Equation (\ref{thin}) shows the competition that creates a maximum. The factor $L$ counts emitters; the denominator describes screening by the flake. At the oxide maximum for one wavelength, with silicon absorption neglected, $Y_b$ and $F_0$ are real. The squared denominator is then
\begin{equation}
\left(1+\tfrac12kLF_0\,{\rm Im}\,\varepsilon_1\right)^2
+\left[\tfrac12kLF_0({\rm Re}\,\varepsilon_1+Y_b)\right]^2 .
\end{equation}
In this case absorption acts at first order in $L$, and the real permittivity at second order. Between the oxide maxima and minima $F_0$ is complex, and the real permittivity also enters at first order. At the laser wavelength of the example, this term is 0.29 times the one from absorption. Setting ${\rm Im}\,n_1$ to zero at fixed ${\rm Re}\,n_1=2.6$ moves the first maximum of the example from $N=18$ to $N=34$; this also raises ${\rm Re}\,\varepsilon_1$ from 5.07 to 6.76. Removing ${\rm Im}\,\varepsilon_1$ alone puts it at $N=45$. Here absorption brings the peak to thinner flakes but is not needed for a local maximum to exist. Without absorption that maximum is only local: for $n_1=2.6$ the signal exceeds it again from $N=230$.

\subsection*{Thick flake}

When no light returns from the bottom, $F=t_{01}e^{iqx}$ and
\begin{equation}
\frac{I_\infty}{S}=\frac{|t_{01,\rm ex}|^2|t_{01,\rm em}|^2}
{2({\rm Im}\,q_{\rm ex}+{\rm Im}\,q_{\rm em})}.
\label{thick}
\end{equation}
The wafer has dropped out, so $\Gamma\to1$. The signal remains finite because only a surface region is both illuminated and visible.

\section{Choice of oxide}

Neglect silicon absorption, let $n_o$ and $n_s$ be the oxide and silicon indices, and put $\rho=(n_o-n_s)/(n_o+n_s)<0$ and $C=\cos(2kn_od)$ for oxide thickness $d$. From $Y_b=n_o(1-\rho e^{2ikn_od})/(1+\rho e^{2ikn_od})$,
\begin{equation}
|F_0|^2=\frac{4(1+\rho^2+2\rho C)}
{(1+n_o)^2+\rho^2(n_o-1)^2-2\rho(n_o^2-1)C}.
\end{equation}
As $C$ rises, the numerator falls and the denominator rises. The maximum is at $C=-1$, that is $kn_od=\pi/2,3\pi/2,\ldots$, and the minimum at $C=1$.

The two wavelengths cannot both satisfy this condition at the same order. If their maxima have similar curvature in phase, the best compromise minimises the sum of the squared phase errors. To first order in the difference of the wave numbers, this puts the quarter-wave condition at their mean:
\begin{equation}
d_1\simeq\frac{1}{2n_o(1/\lambda_{\rm ex}+1/\lambda_{\rm em})}.
\end{equation}
This gives 95.1 nm, and 285.3 nm for the next order. The full one-layer calculation has maxima at 94 and 284 nm, with enhancements 2.89 and 2.63. Between them, at 189 nm, the enhancement is only 0.032.

\section{Worked example: the graphene G line}

The laser wavelength is 532 nm and the phonon shift 1580 cm$^{-1}$, which puts the Stokes line at 580.8 nm. The layer spacing is 0.335 nm and the oxide 300 nm thick. Rough indices are $2.6+1.3i$ for the flake, 1.46 for oxide, and $4.15+0.04i$ and $4.00+0.03i$ for silicon at the two wavelengths.

The one-layer midplane factors are $|F_{\rm ex}|^2=1.2753$ and $|F_{\rm em}|^2=1.6463$. Thus
\begin{align}
I(1)/S&=1.2753\times1.6463\times0.335\ {\rm nm}=0.7033\ {\rm nm},\\
\Gamma(1)&=0.7033/0.3183=2.21 ,
\end{align}
where 0.3183 nm is the suspended value. The relative intensities are
\begin{center}
\begin{tabular}{c|cccccccc}
$N$&2&3&4&5&10&20&50&100\\ \hline
$I(N)/I(1)$&1.87&2.62&3.26&3.81&5.54&6.19&3.84&1.65
\end{tabular}
\end{center}
The peak is 6.23 at $N=18$, or 6.0 nm. The thin law puts it at $N=17$ and gives $I(4)/I(1)=3.26$, as does the full calculation.

For the thick limit, $|t_{01}|^2=4/(3.6^2+1.3^2)=0.273$ at both wavelengths. Equation (\ref{thick}) gives $0.273^2/0.0588=1.27$ nm, or 1.80 times the monolayer. The computed value at $N=800$ is also 1.80. The approach is oscillatory: the curve falls to 1.11 at $N=158$, rises through the bilayer value to 2.11 at $N=301$, and then settles towards its thick limit.

Intensity alone therefore does not identify every flake. Past the peak, the signal first drops to the bilayer value at $N=92$, to the three-layer value at 71 and to the four-layer value at 59. An 800-layer flake is within 4\% of a bilayer. With these constants no flake past the peak, up to 800 layers, falls to the monolayer value, but the minimum at $N=158$ lies only 11\% above it. If a flake is independently known to lie on the thin branch, each added layer raises the signal by more than 5\% up to $N=9$. Counting to that limit requires the combined measurement and model error to be smaller than half the step. The rough constants used here do not meet this condition: changing the flake index to $2.4+1.0i$ shifts $I(5)/I(1)$ by 6.9\%, while half the step from five to six layers is 6.2\%. With this index error alone, counting without calibration stops at four layers. If the numerical aperture is also 0.8 and the oxide 5\% thinner, four layers already read as five in the normal-incidence table.

\section{What the simple model leaves out}

\subsection*{A focused beam}

At angle $\theta$ in air, (\ref{maxwell}) without sources becomes $E'=ik\alpha H$, $H'=ik\beta E$ for the in-plane fields. For $s$ waves $\alpha=1$ and $\beta=\varepsilon-\sin^2\theta$; for $p$ waves $\alpha=1-\sin^2\theta/\varepsilon_\perp$ and $\beta=\varepsilon$, where $\varepsilon_\perp$ is the out-of-plane permittivity. The recursion holds with $Y=\sqrt{\beta/\alpha}$ and $q=k\sqrt{\alpha\beta}$. Let $F_s$ and $F_p$ be the in-plane field per unit total incident field.

A uniformly filled aplanatic lens sends power proportional to $\cos\theta\sin\theta\,d\theta$ into each cone. In the focal plane this power is also $|b|^2\cos\theta\,d^2q_\parallel$, where $b$ is the plane-wave amplitude and $d^2q_\parallel\propto\sin\theta\cos\theta\,d\theta$. Hence $|b|^2\propto1/\cos\theta$. By Parseval's theorem the in-plane intensity summed over the spot has the weight $|b|^2d^2q_\parallel\propto\sin\theta\,d\theta$. Averaging over azimuth, each $|F|^2$ in (\ref{intensity}) is replaced by
\begin{equation}
\frac{\int\frac12(|F_s|^2+|F_p|^2)\sin\theta\,d\theta}{\int\sin\theta\,d\theta}.
\end{equation}
Collection has the same weight: the far field of an in-plane dipole follows $F_s$ or $F_p$, and power is collected per solid angle. This assumes no pinhole and no polarisation selection. At numerical aperture 0.8 it changes $\Gamma(1)$ by $-2.4\%$ and $I(4)/I(1)$ by $+2.8\%$.

\subsection*{Comparison with real samples}

The optical constants of the example are rough. Real wafers depart from nominal oxide thickness. A change of $-5\%$ raises $\Gamma(1)$ by 19\%, and $+5\%$ lowers it by 37\%, because 300 nm is already beyond the maximum. The ratio $I(4)/I(1)$ changes by only 1.4\% and 0.5\%. In this model a monolayer reference on the same oxide, measured with the same settings, thus removes most of the oxide error at $N=4$. Changing the flake index to $2.4+1.0i$ moves that ratio by 5.2\%; the step from four to five layers is 17\%. A 0.5 nm air gap changes $\Gamma(1)$ by $-0.8\%$. The out-of-plane index has no effect at normal incidence; at numerical aperture 0.8, setting it to 1.8 changes either quantity by less than 0.01\%.

Heating can be estimated from the absorbed fraction $k\,{\rm Im}\,\varepsilon_1\int_0^L|F_{\rm ex}|^2dx$, which is 0.352 at the peak. For 1 mW on a 1 $\mu$m spot, with heat flowing straight through oxide of conductivity 1.4 W/(m K), the rise is
\begin{equation}
\Delta T=\frac{10^{-3}\times0.352\times300\times10^{-9}}
{1.4\times\pi(0.5\times10^{-6})^2}\ {\rm K}\simeq96\ {\rm K}.
\end{equation}
This is an upper estimate for perfect thermal contact and cool silicon, because heat also spreads sideways. For uniform heating of the spot, spreading in the oxide alone lowers the mean rise to 67 K. A flake with an in-plane conductivity of 1000 W/(m K) lowers it further, to about 12 K. Contact resistance would raise these values. Even for a rise of 96 K from 300 K, the Stokes occupation factor changes by only 0.3\%, though the line may shift within a fixed integration window.

The model also assumes a Raman strength $S$ independent of $N$, and the error from this is not estimated here. Interlayer coupling changes the electronic states, and (\ref{intensity}) cannot supply that change. A calibrated or calculated $S(N)$ must then multiply the optical integral. The numerical output lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
Laser, Stokes wavelength: 532.0, 580.8 nm; shift 1580 cm^-1
Layer spacing 0.335 nm; oxide 300 nm
Rough indices: flake 2.60+1.30j, oxide 1.46
Rough silicon index: laser 4.15+0.04j, Stokes 4.00+0.03j
ex: wafer admittance 0.6232-0.6217j, bare-surface |F|^2 1.3240
ex: one-layer midplane |F|^2 1.2753
em: wafer admittance 0.5333-0.0366j, bare-surface |F|^2 1.7005
em: one-layer midplane |F|^2 1.6463
One-layer depth integral: supported 0.70334 nm, suspended 0.31832 nm
One-layer enhancement: 2.2095
Oxide maximum: 94 nm, enhancement 2.891
Oxide maximum: 284 nm, enhancement 2.627
Oxide minimum: 189 nm, enhancement 0.0320
Quarter-wave estimate: 95.1 nm; three times: 285.3 nm
N=1: I(N)/I(1)=1.0000, enhancement=2.2095
N=2: I(N)/I(1)=1.8667, enhancement=2.1695
N=3: I(N)/I(1)=2.6157, enhancement=2.1314
N=4: I(N)/I(1)=3.2608, enhancement=2.0950
N=5: I(N)/I(1)=3.8143, enhancement=2.0602
N=10: I(N)/I(1)=5.5429, enhancement=1.9079
N=15: I(N)/I(1)=6.1598, enhancement=1.7845
N=20: I(N)/I(1)=6.1937, enhancement=1.6828
N=30: I(N)/I(1)=5.5392, enhancement=1.5257
N=50: I(N)/I(1)=3.8359, enhancement=1.3216
N=100: I(N)/I(1)=1.6544, enhancement=1.0755
N=800: I(N)/I(1)=1.8001, enhancement=0.9999
Peak: N=18, thickness 6.03 nm, I/I(1)=6.2278
Peak N: thin law 17, flake without extinction 34
Thin law I(4)/I(1): 3.2565; error ratio on halving thickness 3.966
Each added layer gives over 5% more intensity up to N=9
First N past peak with intensity at or below N=1: none up to 800
First N past peak with intensity at or below N=2: 92
First N past peak with intensity at or below N=3: 71
First N past peak with intensity at or below N=4: 59
Separate-integral error: N=18 -0.02%, N=100 -2.76%
Error in I(1) if Stokes shift is ignored: -22.54%
Direct-solution depth-integral relative error: 3.3e-11
At peak: in-phase phonon share 99.852%, layer-sum error 0.0009%
Changes below: one-layer enhancement; I(4)/I(1)
Oxide -5%: +18.82%; +1.36%
Oxide +5%: -37.39%; +0.53%
Flake index 2.4+1.0i: +0.32%; +5.18%
Air gap 0.5 nm: -0.77%; +0.01%
Numerical aperture 0.8: -2.39%; +2.82%
Out-of-plane index 1.8, relative to isotropic cone: +0.000%; +0.001%
Heating inputs: 1.0 mW, spot 1.0 um, oxide conductivity 1.4 W/(m K)
At peak: absorbed 35.17%, oxide-only heating 96.0 K
Stokes occupation change from 300 K: +0.271%
\end{verbatim}
